Appendix: An inclined grinding plane and the thickness bounds of a thinned wafer

1. The result and its premises

A gallium nitride on silicon wafer is bonded with its nitride face to a sapphire carrier by a polymer adhesive, and its silicon face is ground. Let r be the position in the plane of the carrier back, measured from the wafer centre, and let z be the height above that plane. The wafer covers a disc of radius R and diameter D = 2R. All thicknesses are measured along z. The carrier has thickness c(r), the adhesive a(r), and the thinned wafer w(r).

The total thickness variation of a layer is the range of its thickness over the disc,

T[f] = max f − min f.

Write Tc = T[c], Ta = T[a] and T = T[w]. The premises are as follows.

(i) The carrier back is plane.
(ii) The device face follows the adhesive, so that it lies at z = s(r), with s = c + a.
(iii) The whole exposed face is ground to a plane.
(iv) This plane is parallel to the carrier back.
(v) The layers keep their thicknesses during grinding and afterwards.

The functions c and a are taken as continuous on the closed disc. Under these premises

|Tc − Ta| ≤ T ≤ Tc + Ta.   (1)

This appendix examines premise (iv) and keeps the other four.

2. Where parallelism enters

By (iii) and (iv) the ground face lies at a constant height H, and

w(r) = H − s(r).   (2)

A constant does not change a range, and neither does a reversal of sign. Hence T = T[s]. The thickness of the wafer before grinding does not appear in (2), so its variation does not enter T.

The bounds now follow from two inequalities. For any two functions, max(f + h) ≤ max f + max h and min(f + h) ≥ min f + min h. Subtraction gives

T[f + h] ≤ T[f] + T[h].   (3)

With f = c and h = a this is the upper bound. Writing c = s − a and applying (3) gives Tc ≤ T[s] + Ta. Exchanging the two layers gives Ta ≤ T[s] + Tc. Together these are the lower bound.

Both bounds are attained by wedges. A plane function k·r has range |k|D on the disc. If carrier and adhesive are wedges whose directions of steepest rise enclose an angle φ, their gradients add as vectors, and

T[s] = √(Tc² + Ta² + 2 Tc Ta cos φ).   (4)

The value φ = 0 gives Tc + Ta, and φ = π gives |Tc − Ta|. Intermediate angles give every value between them.

Parallelism is thus used in one place, the constant H in (2).

3. The ground face with an inclined carrier

Suppose that the carrier touches the chuck at one edge and is lifted at the opposite edge. The gap under it is a wedge of height d(r), which rises from zero to G across the diameter. The grinder makes the exposed face parallel to the chuck instead of the carrier back. In the coordinates of the carrier, the chuck surface lies at z = −d(r), and the ground face lies a constant height K above it:

w = K − d − c − a.   (5)

The gap therefore acts as a third layer. Let g be the vector of length G/D that points from the lifted edge to the contact edge. Then d = G/2 − g·r, and with H = K − G/2

w(r) = H + g·r − s(r).   (6)

Let T0 = T[s] denote the variation that the same stack would have with parallel faces. Applying the argument of section 2 to s and g·r gives

|T0 − G| ≤ T ≤ T0 + G.   (7)

Since T0 can take any value allowed by (1), the bounds that replace (1) are

max(|Tc − Ta| − G, G − Tc − Ta, 0) ≤ T ≤ Tc + Ta + G.   (8)

The left side is the distance from G to the interval of allowed T0. Wedges attain both sides: their angle φ sets T0, and their resultant can then be aligned with g or opposed to it.

4. The first correction

Equation (8) limits the change but does not give its value for a known stack. For that, write the range as a maximum over pairs of points p and q:

T(g) = max over p, q of [s(p) − s(q) + g·(q − p)].   (9)

At g = 0 the maximum is T0. It is reached when p is a highest point of s and q is a lowest point. Call such pairs extremal.

Inserting an extremal pair into (9) gives a lower estimate,

T(g) ≥ T0 + g·(q − p).

For an upper estimate, let p′ and q′ be a pair that attains the maximum at the given g. Since s(p′) − s(q′) ≤ T0,

T(g) ≤ T0 + g·(q′ − p′).

Let |g| tend to zero in a fixed direction. Because s is continuous and the disc is closed and bounded, every limit point of the pairs p′, q′ is an extremal pair. The two estimates then agree to first order:

T = T0 + max over extremal pairs of g·(q − p) + o(|g|).   (10)

This is the first correction. It is the height gained by the inclined plane on the way from the highest point of the stack to its lowest point. If each of these points is unique, the correction changes sign when the inclination is reversed.

Equation (9) has a further consequence. For each fixed pair the bracket is linear in g, so T(g) is a maximum of linear functions and is convex. Hence

[T(g) + T(−g)]/2 ≥ T0.   (11)

Two equal and opposite inclinations of the same stack cannot lower the mean of the two thickness variations below T0.

5. Two shapes of stack

Wedge. Let s rise linearly along the unit vector e, with range T0, and let ψ be the angle between g and e. The highest point is Re and the lowest is −Re. Equation (10) gives the correction −G cos ψ. The full result follows from the gradient g − (T0/D)e of the wafer thickness:

T = √(T0² + G² − 2 T0 G cos ψ).   (12)

Its expansion to first order in G is T0 − G cos ψ, in agreement with (10). With ψ = 0 the carrier is lifted at the thin edge of the stack, and the gap compensates the wedge.

Centred bowl. Let s = s0 + T0 r²/R², where r = |r|. The lowest point is the centre, and every point of the rim is a highest point. The maximum in (10) selects the rim point opposite to g, and the correction is |g|R = G/2. It is positive for every direction of the inclination.

The full result follows by completing the square in (6):

w = constant − (T0/R²)|r − r*|², with r* = g R²/(2 T0).   (13)

The length of r* is R G/(4 T0). For G ≤ 4 T0 the point r* lies in the disc and is the thickest point of the wafer. The thinnest point is the one farthest from it, at distance R + |r*|. Therefore

T = T0 [1 + G/(4 T0)]² = T0 + G/2 + G²/(16 T0).   (14)

For G ≥ 4 T0 the thickest point lies on the rim, at distance |r*| − R from r*, and the difference of the two squared distances gives T = G. A centred dome has the same T, because reversing the signs of both s and g leaves the range unchanged.

6. Size of the correction for the sapphire carrier

Consider a model stack with a wafer diameter of 200 mm. The assumed variations are Tc = 1000 nm for the sapphire carrier and Ta = 3000 nm for the adhesive. The assumed gap at the lifted edge is G = 800 nm, which corresponds to a slope G/D of 4.00 × 10⁻⁶. The results below belong to this model.

With parallel faces, (1) allows T from 2000 nm to 4000 nm. With the inclination, (8) allows T from 1200 nm to 4800 nm.

Let carrier and adhesive both have centred quadratic profiles. If both are thicker at the rim, T0 equals the upper bound in (1). If one is thicker at the rim and the other at the centre, T0 equals the lower bound. In both cases the first correction is G/2 = 400 nm. The condition G ≤ 4 T0 is met in both, and (14) gives:

Profiles of the same sense: T0 = 4000 nm, first correction 10.0 % of T0, second-order term 10.0 nm, T = 4410.0 nm.

Profiles of opposite sense: T0 = 2000 nm, first correction 20.0 % of T0, second-order term 20.0 nm, T = 2420.0 nm.

In the first case T exceeds Tc + Ta, so the upper bound in (1) is violated although carrier and adhesive have their stated variations.

If carrier and adhesive are instead wedges that rise in the same direction, the sign of the correction depends on the seating. A gap under the thin edge gives T = 3200 nm. A gap under the thick edge gives 4800 nm. The mean of these two values is T0, which is the case of equality in (11). If g is perpendicular to the rise of the stack, the first correction vanishes, and (12) gives T = 4079.2 nm.

If the nitride film has uniform thickness, subtracting it from w leaves the range unchanged. The same values then apply to the thickness variation of the remaining silicon.

7. Separating the inclination from the layers

Equation (6) can be solved for the inclination when the three thickness maps are known. The sum w + c + a equals H + g·r. Multiplication by r and integration over the disc removes H, and the integral of x² over the disc is πR⁴/4. Hence

g = [4/(πR⁴)] ∫ r (w + c + a) dA.   (15)

If s has the same value at r and −r, as the centred profiles do, its contribution to (15) vanishes. The map of w alone then determines g. In that case the wafer thicknesses at the two ends of the diameter along g differ by G, with the thicker end at the contact edge.

A limit on T can also be turned into a limit on the gap. For a centred quadratic stack and a permitted variation Tm between T0 and 4 T0, solving (14) gives

G ≤ 4 [√(T0 Tm) − T0].   (16)

For the profiles of the same sense and an assumed limit Tm = 4200 nm, the gap at the lifted edge may be at most 395.1 nm. This corresponds to a slope of 1.98 × 10⁻⁶ between the carrier back and the ground face.